\section*{How range error responds when a dark cloth is moved, dimmed or lit}

\textbf{Lecturer:} An indirect time-of-flight sensor works at 850 nm and views a dark cloth at 2 m. Change one thing at a time:
\begin{enumerate}
\item[(a)] the distance is doubled to 4 m;
\item[(b)] the reflectance of the cloth is halved;
\item[(c)] the energy of each light pulse is doubled;
\item[(d)] the ambient light is switched off.
\end{enumerate}
Does the range error, meaning the standard deviation of the measured distance, rise or fall, and by what factor? Reason first, calculate second.

\textbf{Student:} For (a) I would say the signal falls by 16. Light spreads on the way out and again on the way back, so I get $1/d^4$.

\textbf{Lecturer:} Follow the light that one pixel can see. The source sits beside the lens, and the share of its pulse inside the pixel's cone of view has energy $E_p$. The cloth faces the sensor and fills that cone, and the air absorbs nothing. How much of $E_p$ lands on the pixel's footprint at 4 m?

\textbf{Student:} All of it. The footprint is larger, but it catches the same cone. So the way out costs nothing, and the way back gives $1/d^2$.

\textbf{Lecturer:} Now the prefactor. The cloth is Lambertian with reflectance $\rho$: it sends out energy $\rho E_p\cos\theta/\pi$ per unit solid angle at angle $\theta$ from its normal.

\textbf{Student:} Why $\pi$? A hemisphere has solid angle $2\pi$.

\textbf{Lecturer:} The cosine weights the hemisphere, and the total has to be $\rho E_p$:
\begin{equation}
\int_0^{\pi/2}\frac{\cos\theta}{\pi}\,2\pi\sin\theta\,d\theta=1 .
\end{equation}
Stop the same integral at the rim of a lens of radius $a$, where $\tan\theta=a/d$. The collected fraction is
\begin{equation}
\frac{a^2}{a^2+d^2}\simeq\frac{a^2}{d^2}=\frac{A}{\pi d^2},\qquad a\ll d,
\end{equation}
with lens area $A=\pi a^2$. Let the receiver optics transmit a fraction $T$, let all transmitted light from the footprint reach the pixel, and let $\eta$ be the probability that an arriving photon is detected. For $M$ pulses the mean signal count is
\begin{equation}
N=M\,\frac{\eta T\rho E_pA}{\pi d^2h\nu}.
\label{eq:N}
\end{equation}

\textbf{Student:} Then ambient light must also fall as $1/d^2$. It comes back from the same cloth.

\textbf{Lecturer:} Per unit area of cloth, yes. But how much cloth does the pixel see?

\textbf{Student:} A patch whose sides grow with $d$, so its area grows as $d^2$. The two cancel.

\textbf{Lecturer:} Write that down. The pixel has a square field of small angular width $\vartheta$, so its footprint has area $\vartheta^2d^2$. Ambient light gives the cloth a uniform irradiance $G$ inside the filter band. We use the same $\eta$, $T$, $\rho$ and photon energy $h\nu$ across that band. In the exposure time $t$ the mean ambient count is
\begin{equation}
B=\frac{\eta T\rho\,G\,\vartheta^2d^2\,t}{h\nu}\,\frac{A}{\pi d^2}
=\frac{\eta T\rho\,G\,\vartheta^2A\,t}{\pi h\nu}.
\label{eq:B}
\end{equation}
The distance has gone. The reflectance has not.

\textbf{Student:} Counts are not distances, though. How does the sensor turn $N$ and $B$ into a range error?

\textbf{Lecturer:} It measures the phase $\phi=4\pi fd/c$ of light modulated at frequency $f$, with one pulse per period, so $t=M/f$. Half of the pulses are sorted into counts $n_0$ and $n_2$, the other half into $n_1$ and $n_3$. We model the mean counts as
\begin{equation}
n_k=\frac{1}{4}\left[B+N+CN\cos\!\left(\phi-\frac{k\pi}{2}\right)\right],\qquad k=0,1,2,3,
\end{equation}
where $C$ is the demodulation contrast. The differences $X=n_0-n_2$ and $Y=n_1-n_3$ have means $\frac12CN\cos\phi$ and $\frac12CN\sin\phi$, and the phase is the angle of the point $(X,Y)$. The counts are independent and Poisson distributed, and the pixel adds no dark counts or read noise. What are the variances of $X$ and $Y$?

\textbf{Student:} Variances add even when counts are subtracted. So $X$ has variance $n_0+n_2=(N+B)/2$, and $Y$ has the same.

\textbf{Lecturer:} For phase errors much smaller than one radian, the part of the error perpendicular to the mean vector, divided by its length $CN/2$, is the phase error. Hence
\begin{equation}
\sigma_\phi^2=\frac{(N+B)/2}{(CN/2)^2}=\frac{2(N+B)}{C^2N^2},
\qquad
\sigma_d=\frac{c}{4\pi f}\,\frac{\sqrt{2(N+B)}}{CN}.
\label{eq:sigma}
\end{equation}
The phase itself has dropped out, so moving the cloth acts on $\sigma_d$ through $N$.

\subsection*{Reasoning before numbers}

\textbf{Student:} Then (a) is easy. The signal falls to a quarter, so the error goes up by four.

\textbf{Lecturer:} You kept the noise fixed. Is it?

\textbf{Student:} The ambient part is. The signal's own shot noise shrinks. If there were no ambient light, the variance would fall to a quarter and the noise to a half, and the error would double. If ambient light dominated, the noise would stay put and the error would go up by four. So the factor lies between 2 and 4.

\textbf{Lecturer:} That is the scaling law in two pieces: $\sigma_d\propto d$ when signal shot noise dominates, and $\sigma_d\propto d^2$ when constant ambient noise dominates, with $E_p$, $M$, $f$ and $C$ fixed. Now (b).

\textbf{Student:} Halving $\rho$ halves $N$. With strong ambient light the error goes as $1/N$, so it doubles.

\textbf{Lecturer:} Look at \eqref{eq:B} again. The ambient count is constant when you change what?

\textbf{Student:} The distance. The darker cloth also returns half the ambient light. So $N$ and $B$ both halve, the noise falls by $\sqrt2$, and the error rises by $\sqrt2$, whatever the mix.

\textbf{Lecturer:} And moving the original cloth away by a factor $\sqrt2$ in distance?

\textbf{Student:} That also halves $N$, but it leaves $B$ alone. So with ambient light present the error rises by more than $\sqrt2$. Two changes with the same effect on the signal have different effects on the range error.

\textbf{Lecturer:} Go on with (c) and (d).

\textbf{Student:} Doubling $E_p$ doubles $N$ and leaves $B$ alone. The variance grows by a factor between 1 and 2, so the error falls to between $1/2$ and $1/\sqrt2$ of its old value. Switching off the ambient light keeps the signal and removes $B$ from the variance. The error falls, but I need $B/N$ to say how far.

\subsection*{The calculation}

\textbf{Lecturer:} Let $\beta=B/N$ at the starting distance. From \eqref{eq:sigma}, the factors by which $\sigma_d$ is multiplied are
\begin{align}
\text{(a)}\quad & 4\sqrt{\frac{N/4+B}{N+B}}=2\sqrt{\frac{1+4\beta}{1+\beta}}, &
\text{(b)}\quad & \sqrt2,\\
\text{(c)}\quad & \frac12\sqrt{\frac{2+\beta}{1+\beta}}, &
\text{(d)}\quad & \frac{1}{\sqrt{1+\beta}}.
\end{align}

\textbf{Student:} I want numbers for a sensor.

\textbf{Lecturer:} Then we need a model, and all of the following values are assumed: $\rho=$ 0.1, $T=$ 0.7, $\eta=$ 0.3, a lens diameter of 4 mm, $E_p=$ 3 × 10⁻¹² J per pulse in one footprint, $M=$ 40000 pulses, $f=$ 20 MHz, $C=$ 0.8, $\vartheta=$ 0.0017 rad and $G=$ 10 W/m$^2$. The exposure lasts 2 ms. The unambiguous range $c/(2f)$ is 7.49 m, so both distances lie inside it.

Equation \eqref{eq:N} gives 0.270 detected signal photons per pulse on average, and $N=$ 1.08 × 10⁴ for the exposure. Equation \eqref{eq:B} gives $B=$ 2.08 × 10⁴, so $\beta=$ 1.93. The starting error is $\sigma_d=$ 3.47 cm.

\begin{center}
\begin{tabular}{llll}
Change & Predicted factor & Calculated factor & $\sigma_d$ (cm)\\
\hline
(a) distance doubled & 2 to 4 & 3.45 & 12.0\\
(b) reflectance halved & $\sqrt2$ & 1.41 & 4.91\\
(c) pulse energy doubled & $1/2$ to $1/\sqrt2$ & 0.579 & 2.01\\
(d) ambient light off & below 1 & 0.585 & 2.03\\
\end{tabular}
\end{center}

\textbf{Student:} And the cloth moved by $\sqrt2$, to 2.83 m?

\textbf{Lecturer:} Its factor is 1.82, against 1.41 for the halved reflectance. The signal count is the same in both cases.

\textbf{Student:} Can I attach one power of $d$ to this sensor?

\textbf{Lecturer:} A local one. With $N\propto d^{-2}$ and $B$ constant,
\begin{equation}
\frac{d\ln\sigma_d}{d\ln d}=2-\frac{N}{N+B}=\frac{1+2\beta}{1+\beta}.
\end{equation}
At 2 m it equals 1.66. As the cloth recedes, $\beta$ grows as $d^2$ and the exponent climbs towards 2.

\subsection*{Buying the error back}

\textbf{Student:} So at 4 m I lose a factor of 3.45. I will expose for longer. The signal is down by four, so four times as many pulses should do.

\textbf{Lecturer:} What do four times as many pulses do to $B$?

\textbf{Student:} They multiply it by four as well, because the exposure is longer. The signal is back, but the noise is higher than it was.

\textbf{Lecturer:} Compare two remedies, with the cloth at rest. First, multiply $E_p$ by $k$ and keep $M$. Neither the move nor the new pulse energy alters $B$, and $\sigma_d$ falls steadily as $N$ rises. The old error therefore returns when the old $N$ returns, at $k=4$ for any $\beta$.

Second, multiply $M$ by $k$ and keep $E_p$ and $f$. Both counts grow by $k$, so $\sigma_d$ falls as $1/\sqrt k$. To cancel the factor in (a) you need its square:
\begin{equation}
k=\frac{4(1+4\beta)}{1+\beta}.
\end{equation}

\textbf{Student:} Which lies between 4 and 16.

\textbf{Lecturer:} Here it is 11.9, and the exposure grows from 2 ms to 23.8 ms. The total emitted energy grows by the same 11.9, against 4 for the stronger pulses.

\textbf{Student:} So the same energy buys more when it arrives in fewer, stronger pulses, because less ambient light is collected alongside it.

\textbf{Lecturer:} Yes, at fixed $f$ and $C$ and with $B>0$. The rule behind all the answers is to ask of each change what it does to $N$ and what it does to $B$. Distance and pulse energy act on $N$ alone. Reflectance and the number of pulses act on both in proportion. Ambient irradiance acts on $B$ alone.